# Step-threshold reaction probability averaged over Maxwellian wall impacts: a program that tests the result

```python
"""Step-threshold reaction probability averaged over Maxwellian wall impacts.
Result under test, with x = E0/(k T) and plateau probability s0:
  threshold on normal energy: s0*exp(-x)
  threshold on total energy:  s0*(1+x)*exp(-x)
E0: threshold energy, T: gas temperature, m: atom mass.
Reduced velocities u are in units of sqrt(k T/m), so energy/(k T) = u**2/2.
Example: O atoms on a silica tube, with round, roughly typical parameters.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad, simpson
from scipy.special import erfc

k_B, e_charge, hbar = const.k, const.e, const.hbar


def normal_formula(x):
    return np.exp(-x)


def total_formula(x):
    return (1 + x) * np.exp(-x)


def impact_averages(x):
    """Passing fractions from velocity-space integrals of the flux."""
    def weight(ut, uz):
        return uz * ut * np.exp(-(uz**2 + ut**2) / 2)
    opts = dict(epsabs=1e-12, epsrel=1e-10)
    top, edge = 12.0, np.sqrt(2 * x)
    everything = dblquad(weight, 0, top, 0, top, **opts)[0]
    fast_normal = dblquad(weight, edge, top, 0, top, **opts)[0]
    helped = dblquad(weight, 0, edge,
                     lambda uz: np.sqrt(max(0.0, 2 * x - uz**2)),
                     top, **opts)[0]
    return fast_normal / everything, (fast_normal + helped) / everything


# Example inputs
T = 500.0                     # K
E0 = 0.15                     # eV
s0 = 0.02
mass_u = 15.999               # oxygen atom, u
p_total, p_atom = 1.0, 0.050  # Torr
radius = 10e-3                # m
m = mass_u * const.atomic_mass
kT = k_B * T
kT_eV = kT / e_charge
x0 = E0 / kT_eV

# Both averages at several temperatures
temperatures = [300.0, 500.0, 700.0]
for temp in temperatures:
    x = E0 * e_charge / (k_B * temp)
    pn, pt = impact_averages(x)
    assert abs(pn / normal_formula(x) - 1) < 1e-6
    assert abs(pt / total_formula(x) - 1) < 1e-6

# Random Cartesian velocities of the bulk gas, weighted by v_z > 0
rng = np.random.default_rng(7)
ux, uy, uz = rng.standard_normal((3, 4_000_000))
w = np.maximum(uz, 0)
w /= w.sum()
en, et = uz**2 / 2, (ux**2 + uy**2) / 2
mc_normal = w[en > x0].sum()
mc_total = w[en + et > x0].sum()
mean_n, mean_total = (w * en).sum(), (w * (en + et)).sum()
# Tolerances are about four or more sampling errors
assert abs(mc_normal / normal_formula(x0) - 1) < 0.04
assert abs(mc_total / total_formula(x0) - 1) < 0.02
assert abs(mean_n - 1) < 0.01 and abs(mean_total - 2) < 0.02
joint = w[(en > 1) & (et > 1)].sum()
assert abs(joint - w[en > 1].sum() * w[et > 1].sum()) < 0.002

# Density weighting, a common mistake, for comparison
density_n = erfc(np.sqrt(x0))
density_t = density_n + 2 * np.sqrt(x0 / np.pi) * np.exp(-x0)
toward = uz > 0
assert abs(np.mean(en[toward] > x0) / density_n - 1) < 0.04
assert abs(np.mean(en[toward] + et[toward] > x0) / density_t - 1) < 0.02
del ux, uy, uz, w, en, et, toward

# Apparent activation energies by differences of the quadrature
step = 1e-3
low = np.log(impact_averages(x0 * (1 - step)))
high = np.log(impact_averages(x0 * (1 + step)))
slope_n, slope_t = -(high - low) / (2 * step * x0) * E0
Ea_total = E0 * x0 / (1 + x0)
assert abs(slope_n / E0 - 1) < 1e-4
assert abs(slope_t / Ea_total - 1) < 1e-4

# Fluxes and lifetimes
density = p_atom * const.torr / kT
v_th = np.sqrt(kT / m)
v_mean = np.sqrt(8 * kT / (np.pi * m))
flux = p_atom * const.torr / np.sqrt(2 * np.pi * m * kT)
flux_num = density * v_th * quad(
    lambda u: u * np.exp(-u**2 / 2) / np.sqrt(2 * np.pi), 0, 12)[0]
speed_num = v_th * quad(
    lambda u: np.sqrt(2 / np.pi) * u**3 * np.exp(-u**2 / 2), 0, 12)[0]
assert abs(flux_num / flux - 1) < 1e-7
assert abs(speed_num / v_mean - 1) < 1e-7
assert abs(density * speed_num / 4 / flux - 1) < 1e-7
gamma_n, gamma_t = s0 * normal_formula(x0), s0 * total_formula(x0)
life_n = 2 * radius / (gamma_n * v_mean)
life_t = 2 * radius / (gamma_t * v_mean)

# Spread of barriers; a negative barrier always lets the atom react
spread_eV = 0.03
s = spread_eV / kT_eV


def spread_factor(formula):
    def integrand(x):
        bell = np.exp(-(x - x0)**2 / (2 * s**2)) / (s * np.sqrt(2 * np.pi))
        return bell * formula(max(x, 0.0))
    value = quad(integrand, x0 - 8 * s, x0 + 8 * s, points=[0, x0],
                 epsabs=1e-12, limit=200)[0]
    return value / formula(x0)


spread_n = spread_factor(normal_formula)
spread_t = spread_factor(total_formula)
assert abs(spread_n / np.exp(s**2 / 2) - 1) < 1e-3
assert abs(spread_t / (np.exp(s**2 / 2) * (1 - s**2 / (1 + x0))) - 1) < 1e-3

# Quantum transmission of E0*sech(z/width)**2, integrated right to left
width = 0.05e-9
strength = 2 * m * width**2 * E0 * e_charge / hbar**2
ratio = np.linspace(0.3, 2.0, 201)     # energy / E0
wave = np.sqrt(strength * ratio)


def curvature(z):
    return strength * (1 / np.cosh(z)**2 - ratio)


z_end, n_steps = 8.0, 4000
h = -2 * z_end / n_steps
psi = np.exp(1j * wave * z_end)
dpsi = 1j * wave * psi
for i in range(n_steps):
    z = z_end + i * h
    q0, q1, q2 = curvature(z), curvature(z + h / 2), curvature(z + h)
    a1, b1 = dpsi, q0 * psi
    a2, b2 = dpsi + h / 2 * b1, q1 * (psi + h / 2 * a1)
    a3, b3 = dpsi + h / 2 * b2, q1 * (psi + h / 2 * a2)
    a4, b4 = dpsi + h * b3, q2 * (psi + h * a3)
    psi = psi + h / 6 * (a1 + 2 * a2 + 2 * a3 + a4)
    dpsi = dpsi + h / 6 * (b1 + 2 * b2 + 2 * b3 + b4)
transmission = 1 / np.abs((psi + dpsi / (1j * wave)) / 2)**2
sinh2 = np.sinh(np.pi * wave)**2
cosh2 = np.cosh(np.pi / 2 * np.sqrt(4 * strength - 1))**2
assert np.max(np.abs(transmission - sinh2 / (sinh2 + cosh2))) < 1e-3
quantum_n = simpson(transmission * np.exp(-x0 * ratio), x=x0 * ratio)
quantum_n += np.exp(-x0 * ratio[-1])   # full transmission above the window
quantum_factor = quantum_n / normal_formula(x0)

# Recoil of a free wall unit; threshold on energy of relative normal motion
unit_u = 60.0
mass_ratio = mass_u / unit_u


def recoil_average(wall_over_gas):
    """Passing fraction per encounter, integrated over both velocities."""
    sd = np.sqrt(wall_over_gas * mass_ratio)
    u_min = np.sqrt(2 * x0 * (1 + mass_ratio))

    def rate(cut):
        return dblquad(
            lambda v, V: (v - V) * np.exp(-v**2 / 2 - V**2 / (2 * sd**2)),
            -8 * sd, 8 * sd, lambda V: V + cut, lambda V: V + cut + 14,
            epsabs=1e-11, epsrel=1e-9)[0]
    return rate(u_min) / rate(0.0)


for wall_over_gas in (0.6, 1.0):
    T_eff = (1 + mass_ratio * wall_over_gas) / (1 + mass_ratio)
    assert abs(recoil_average(wall_over_gas) / np.exp(-x0 / T_eff) - 1) < 1e-5
recoil_equal = recoil_average(1.0) / normal_formula(x0)
recoil_cold = np.exp(-x0 * mass_ratio)
assert abs(recoil_average(1e-4) / normal_formula(x0) / recoil_cold - 1) < 2e-3

# Gas transport near the wall, with a rough collision cross-section
cross_section = 0.3e-18
path = kT / (p_total * const.torr * cross_section)
axis_excess = 200.0
rise = 2 * axis_excess * path / radius
hot_x = x0 * T / (T + rise)
rise_n = normal_formula(hot_x) / normal_formula(x0) - 1
rise_t = total_formula(hot_x) / total_formula(x0) - 1
diffusivity = path * v_mean / 3
drop_n = gamma_n * v_mean * radius / (8 * diffusivity)
drop_t = gamma_t * v_mean * radius / (8 * diffusivity)
escape = dblquad(lambda mu, z: 0.5 * np.exp(-z / mu), 0, 40, 1e-9, 1)[0]
assert abs(escape - 0.25) < 1e-4
fast_share = s0 * escape * path / (radius / 2)

print(f"Gas temperature T = {T:.0f} K, kT = {kT_eV:.5f} eV")
print(f"Threshold E0 = {E0:.2f} eV, x = E0/kT = {x0:.4f}")
print(f"Plateau s0 = {s0:.3f}, atom mass = {mass_u:.3f} u")
print(f"Total pressure = {p_total:.1f} Torr, O atoms = {p_atom*1e3:.0f} mTorr")
print(f"Tube radius = {radius*1e3:.0f} mm")
print(f"Passing fraction, normal threshold = {normal_formula(x0):.5f}")
print(f"Passing fraction, total threshold  = {total_formula(x0):.5f}")
print(f"Ratio total/normal = {1+x0:.3f}")
print(f"Sampled fractions: normal {mc_normal:.4f}, total {mc_total:.4f}")
print(f"Sampled mean energy/kT: normal {mean_n:.3f}, total {mean_total:.3f}")
print(f"Density-weighted (wrong): {density_n:.5f}, {density_t:.5f}")
print(f"Reaction probability gamma_n = {gamma_n:.3e}")
print(f"Reaction probability gamma_t = {gamma_t:.3e}")
print(f"Mean speed = {v_mean:.1f} m/s")
print(f"O-atom density = {density*1e-6:.3e} cm^-3")
print(f"Incident flux = {flux*1e-4:.3e} cm^-2 s^-1")
print(f"Recombining flux, normal = {gamma_n*flux*1e-4:.3e} cm^-2 s^-1")
print(f"Recombining flux, total  = {gamma_t*flux*1e-4:.3e} cm^-2 s^-1")
print(f"Wall lifetime: normal {life_n*1e3:.2f} ms, total {life_t*1e3:.2f} ms")
print(f"Apparent activation energy, normal = {slope_n:.4f} eV")
print(f"Apparent activation energy, total  = {slope_t:.4f} eV")
for temp in temperatures:
    x = E0 * e_charge / (k_B * temp)
    print(f"{temp:.0f} K: x = {x:.3f}, normal fraction "
          f"{normal_formula(x):.5f}, total fraction {total_formula(x):.5f}")
print(f"Barrier spread = {spread_eV:.2f} eV, spread/kT = {s:.3f}")
print(f"Spread factor: normal {spread_n:.3f}, total {spread_t:.3f}")
print(f"Barrier width parameter = {width*1e9:.2f} nm")
print(f"Quantum transmission factor, normal = {quantum_factor:.4f}")
print(f"Wall unit mass = {unit_u:.0f} u, m/M = {mass_ratio:.4f}")
print(f"Recoil factor, wall at gas temperature = {recoil_equal:.4f}")
print(f"Recoil factor, cold free wall unit = {recoil_cold:.3f}")
print(f"Collision cross-section = {cross_section*1e18:.1f} nm^2")
print(f"Mean free path = {path*1e3:.3f} mm")
print(f"Axis-to-wall temperature excess = {axis_excess:.0f} K")
print(f"Temperature rise over one free path = {rise:.2f} K")
print(f"Change from it: normal {100*rise_n:.2f} %, total {100*rise_t:.2f} %")
print(f"Diffusion coefficient = {diffusivity*1e4:.0f} cm^2/s")
print(f"Isothermal density drop/wall density: normal {100*drop_n:.2f} %, "
      f"total {100*drop_t:.2f} %")
print(f"Maxwellian distortion gamma/2: normal {50*gamma_n:.4f} %, "
      f"total {50*gamma_t:.4f} %")
print(f"Reaction share of uncollided fast atoms: at most {100*fast_share:.4f} %")
print("all good")
```

Running it gives:

```
Gas temperature T = 500 K, kT = 0.04309 eV
Threshold E0 = 0.15 eV, x = E0/kT = 3.4814
Plateau s0 = 0.020, atom mass = 15.999 u
Total pressure = 1.0 Torr, O atoms = 50 mTorr
Tube radius = 10 mm
Passing fraction, normal threshold = 0.03077
Passing fraction, total threshold  = 0.13787
Ratio total/normal = 4.481
Sampled fractions: normal 0.0309, total 0.1381
Sampled mean energy/kT: normal 1.001, total 2.001
Density-weighted (wrong): 0.00832, 0.07310
Reaction probability gamma_n = 6.153e-04
Reaction probability gamma_t = 2.757e-03
Mean speed = 813.4 m/s
O-atom density = 9.656e+14 cm^-3
Incident flux = 1.964e+19 cm^-2 s^-1
Recombining flux, normal = 1.208e+16 cm^-2 s^-1
Recombining flux, total  = 5.415e+16 cm^-2 s^-1
Wall lifetime: normal 39.96 ms, total 8.92 ms
Apparent activation energy, normal = 0.1500 eV
Apparent activation energy, total  = 0.1165 eV
300 K: x = 5.802, normal fraction 0.00302, total fraction 0.02055
500 K: x = 3.481, normal fraction 0.03077, total fraction 0.13787
700 K: x = 2.487, normal fraction 0.08319, total fraction 0.29004
Barrier spread = 0.03 eV, spread/kT = 0.696
Spread factor: normal 1.274, total 1.136
Barrier width parameter = 0.05 nm
Quantum transmission factor, normal = 1.0091
Wall unit mass = 60 u, m/M = 0.2666
Recoil factor, wall at gas temperature = 1.0000
Recoil factor, cold free wall unit = 0.395
Collision cross-section = 0.3 nm^2
Mean free path = 0.173 mm
Axis-to-wall temperature excess = 200 K
Temperature rise over one free path = 6.90 K
Change from it: normal 4.86 %, total 3.75 %
Diffusion coefficient = 468 cm^2/s
Isothermal density drop/wall density: normal 1.34 %, total 5.99 %
Maxwellian distortion gamma/2: normal 0.0308 %, total 0.1379 %
Reaction share of uncollided fast atoms: at most 0.0173 %
all good
```
